# Why Spin-Orbit Coupling Puts Minority-Spin Weight in a Half-Metal's Gap

Weak spin-orbit coupling narrows the minority gap of a half-metal at its edges, but it places no new minority band in the interior of the gap. It tilts the majority states that are already there: each acquires a small spin-down component borrowed from minority bands above and below the gap. For a non-degenerate majority level $\varepsilon_{n\uparrow}$ at fixed wavevector $\mathbf k$, the weight of that component is

$$
w_n=s^2\sum_m\frac{|\langle m\!\downarrow|F|n\!\uparrow\rangle|^2}{(\varepsilon_{n\uparrow}-\varepsilon_{m\downarrow})^2}+O(s^3). \tag{1}
$$

Here $F$ is the spin-flip part of the coupling and $s$ multiplies all spin-orbit constants, with $s=1$ for their actual values. The amplitude is linear in the coupling, so the weight is quadratic. The law fails where a denominator vanishes, at a crossing of majority and minority levels. Inside the minority gap there is no such crossing.

## From the coupling to the weight

Let the magnetization and the spin axis lie along $z$, let the exchange field be held fixed, and set $\hbar=1$ in the angular momenta. "Minority" means spin down along this axis. On each atom the coupling is $\xi\,\mathbf L\cdot\mathbf S$. With $L_\pm=L_x\pm iL_y$ and $S_\pm=S_x\pm iS_y$, the cross terms cancel in $L_+S_-+L_-S_+=2(L_xS_x+L_yS_y)$, so

$$
\xi\,\mathbf L\cdot\mathbf S=\xi L_zS_z+\frac{\xi}{2}\left(L_+S_-+L_-S_+\right).
$$

The first term conserves spin. It acts as $+Z$ on spin up and $-Z$ on spin down, with $Z=\xi L_z/2$. In the second, $S_-$ turns up into down with unit matrix element, so the block leading from up to down is $F=\xi L_+/2$. With several atoms, $Z$ and $F$ are sums of such terms, each with its own $\xi$.

Write an eigenstate as a spin-up part $u$ and a spin-down part $d$, with $\|u\|^2+\|d\|^2=1$. The minority weight is $w=\|d\|^2$. The two rows of the Schrödinger equation are

$$
(E-H_{\uparrow\uparrow})u=sF^\dagger d,\qquad (E-H_{\downarrow\downarrow})d=sFu,
$$

where $H_{\uparrow\uparrow}=H^0_\uparrow+sZ$ and $H_{\downarrow\downarrow}=H^0_\downarrow-sZ$. If $E$ lies in the gap of $H_{\downarrow\downarrow}$, the second row can be inverted:

$$
d=s(E-H_{\downarrow\downarrow})^{-1}Fu. \tag{2}
$$

No approximation has been made. Expanding in the eigenstates $|m\rangle$ of $H_{\downarrow\downarrow}$, with energies $E_m$, gives

$$
w=s^2\sum_m\frac{|\langle m|F|u\rangle|^2}{(E-E_m)^2}. \tag{3}
$$

For a non-degenerate majority level, $u=|n\rangle+O(s)$, $E=\varepsilon_{n\uparrow}+O(s)$ and $E_m=\varepsilon_{m\downarrow}+O(s)$. The prefactor is already $s^2$, so these changes enter at order $s^3$, and equation (1) follows. The spin-conserving part alone produces no minority weight; it corrects the weight that the flip part produces.

Equation (2) also limits the number of levels in the gap. Inserted in the first row, it gives

$$
Eu=h(E)u,\qquad h(E)=H_{\uparrow\uparrow}+s^2F^\dagger(E-H_{\downarrow\downarrow})^{-1}F.
$$

The matrix $h$ has the dimension of the majority space alone. Its derivative is $-s^2F^\dagger(E-H_{\downarrow\downarrow})^{-2}F$, which has no positive eigenvalue. Each ordered eigenvalue $h_j(E)$ therefore never rises with $E$ inside the gap, and $E-h_j(E)$ rises strictly, so it vanishes at most once. At each $\mathbf k$ the gap holds at most one level for each dimension of the majority space. This count does not forbid a minority level at the edge from being pushed slightly into the gap by a majority level outside it. Away from the edges, the bound derived next excludes states of mainly minority character when the coupling is weak.

## What the gap protects

Let $\delta$ be the distance from $E$ to the nearest edge of the gap of $H_{\downarrow\downarrow}$. Every denominator in (3) has magnitude at least $\delta$. Since $\|Fu\|^2\le\|F\|^2\|u\|^2$ and $\|u\|^2=1-w$,

$$
\frac{w}{1-w}\le\left(\frac{s\|F\|}{\delta}\right)^2. \tag{4}
$$

The weight is thus at most of order $s^2$ for every state held a finite distance from the edges, whatever happens among the majority bands. Near an edge the bound loses its force.

## A solvable half-metal

Take two atoms per cell on a zinc-blende network, called Ni and Mn, each with five $d$ orbitals per spin. The Ni level is $-0.25$ eV for both spins. The Mn level is $+0.25$ eV for minority spin and, with an exchange splitting of 3.0 eV, $-2.75$ eV for majority spin. Electrons hop between neighbouring Ni and Mn atoms only, with amplitudes $-1.0$ eV and $0.5$ eV for orbitals of $\sigma$ and $\pi$ type about the bond, and zero for $\delta$ type. The Fermi level is placed at zero, the middle of the uncoupled minority gap. This is a choice of convenience, but it lies only about 0.01 eV above the level that fills the uncoupled bands with twelve electrons per cell.

If $M(\mathbf k)$ is the $5\times5$ hopping matrix from Ni to Mn, each spin has the Hamiltonian

$$
H^0=\begin{pmatrix}E_{\rm Ni}&M^\dagger\\M&E_{\rm Mn}\end{pmatrix}.
$$

A singular value $\sigma$ of $M$ comes with unit vectors obeying $Mv=\sigma v'$ and $M^\dagger v'=\sigma v$. In the basis of $v$ on Ni and $v'$ on Mn, the problem reduces to a $2\times2$ matrix with diagonal $E_{\rm Ni},E_{\rm Mn}$ and off-diagonal $\sigma$. Its levels are

$$
E=\frac{E_{\rm Ni}+E_{\rm Mn}}2\pm\sqrt{\left(\frac{E_{\rm Ni}-E_{\rm Mn}}2\right)^2+\sigma^2}.
$$

In eV, the minority levels are $\pm\sqrt{0.0625+\sigma^2}$. None can lie between $-0.25$ and $0.25$ eV. The upper majority levels are $-1.5+\sqrt{1.5625+\sigma^2}$. They start at $-0.25$ eV for $\sigma=0$ and pass zero when $\sigma^2=1.5^2-1.5625=0.6875$, or $\sigma=0.83$ eV. On a mesh of 1728 wavevectors they span $-0.250$ to $0.644$ eV. The model is therefore a half-metal before spin-orbit coupling is added.

The spin-orbit constants are 0.090 eV on Ni and 0.045 eV on Mn. For $d$ orbitals the largest matrix element of $L_+$ is $\sqrt6$, so $\|F\|=0.090\sqrt6/2=0.110$ eV. The spin-conserving part also moves the edges of the minority block, to $-0.184$ and $0.219$ eV on the mesh. Between mesh points the edges come slightly closer, to about $-0.180$ and $0.215$ eV. The gap shrinks but survives. With spin flips included at $s=1$, a few states of mainly minority character lie slightly inside these edges, but on the mesh none lies between $-0.15$ and $0.18$ eV.

## One state in numbers

Consider a majority state at 0.0868 eV whose nearest majority neighbour is 0.270 eV away. Its three largest contributions in (1), at $s=1$, come from minority levels at $-0.4828$, $-1.5567$ and $0.4828$ eV:

$$
\left(\frac{0.02830}{0.5696}\right)^2=0.00247,\quad
\left(\frac{0.04936}{1.6434}\right)^2=0.00090,\quad
\left(\frac{0.01075}{0.3960}\right)^2=0.00074.
$$

The second partner is far away but has the largest matrix element of the three, so distance alone does not rank the partners. All minority valence levels together give 0.00483 and all conduction levels 0.00176, a total of 0.00659.

Full diagonalization gives $w/s^2=0.00640$, $0.00617$ and $0.00563$ at $s=0.25$, $0.5$ and $1$. Relative to the second-order coefficient these are lower by 3%, 6% and 15%. At small $s$ the relative deviation is about $-0.10\,s$, the cubic term in $w$. That term alone would give 2.5%, 5% and 10%; higher orders supply the rest, about a third of the deviation at $s=1$. Between $s=0.005$ and $0.01$ the fitted power of $s$ is 1.999.

## All states at the Fermi level

The minority fraction of the density of states is

$$
f(E)=\frac{\sum_{n\mathbf k}w_{n\mathbf k}\,\delta(E-E_{n\mathbf k})}{\sum_{n\mathbf k}\delta(E-E_{n\mathbf k})},\qquad P=(1-f)-f=1-2f,
$$

where $P$ is the spin polarization of the density of states, not of a current. In the calculation a Gaussian replaces the delta function, with a width of 0.03 eV unless another is given.

At zero energy and $s=1$, the second-order formula gives $f=1.92\%$ and full diagonalization gives 1.84%, hence $P=1-2(0.0184)=96.3\%$. Between $s=0.1$ and $0.2$, $f$ grows with the power 1.98. At $s=0.1$ the full value of $f/s^2$ is 1.892%. Removing the spin-conserving part changes this to 1.925%, almost the second-order value, so that part accounts for most of the small deviation there. A finer mesh moves each of these coefficients by about 0.01 percentage points but leaves their difference nearly unchanged. The Gaussian width matters more: halving it lowers the full value at $s=1$ from 1.84% to about 1.8%. With the spin-conserving part alone at $s=1$, the fraction is about $2\times10^{-9}\%$. This residue is the Gaussian tail of minority levels outside the gap.

The size of $f$ can be read from two averages. Define an effective denominator $D$ by

$$
D^2=\frac{\left\langle\sum_m|\langle m|F|n\rangle|^2\right\rangle}{\left\langle\sum_m|\langle m|F|n\rangle|^2/(\varepsilon_n-\varepsilon_m)^2\right\rangle},
$$

with averages over majority states at the Fermi level. The result is $D=0.63$ eV. The root-mean-square flip strength is then $D\sqrt f=0.63\sqrt{0.0192}=0.087$ eV, so $f$ is the square of a 0.087 eV coupling divided by a 0.63 eV denominator. This restates the result in two energies; it is not a separate test of it. Since $D$ is well above the half-gap of 0.25 eV, much of the flip strength leads to minority states well beyond the edges. The weight itself favours the nearer states, because of the squared denominators.

The fraction is not symmetric in energy: with a Gaussian width of 0.015 eV it is about 3.2% at $-0.08$ eV and 1.2% at $+0.08$ eV. A change of mesh moves the first value by up to about 0.15 percentage points. On the mesh, the lower energy lies 0.10 eV from the nearest shifted minority edge and the upper one 0.14 eV. At the uncoupled lower edge, where $\sigma=0$, both the majority and minority states are pure Ni, the atom with the larger constant. Both facts favour a larger fraction at the lower energy, but the larger constant itself plays a minor part: with equal constants on the two atoms, the second-order ratio of the two fractions, between 2.8 and 3.1 on coarse meshes and near 3.0 on finer ones, falls by only 7 to 8%. Other causes have not been excluded.

## Crossings that keep the square law

When majority bands cross each other inside the gap, the state $|n\rangle$ in (1) is not unique. The spin-conserving part acts within the degenerate set at order $s$, whereas the indirect effect of spin flips, seen in $h(E)$, is of order $s^2$. One must therefore diagonalize $Z$ within the set first. If this lifts the degeneracy, (1) applies to the resulting states.

At the zone centre the model has a majority triplet at 0.034 eV. The adapted states have coefficients $w/s^2=0.00601$, $0.00445$ and $0.00645$. Full diagonalization at $s=0.01$ gives 0.00601, 0.00447 and 0.00645.

Near such a crossing, but not at it, the composition of $u$ changes when the coupling becomes comparable with the level separation. The coefficient of $s^2$ then drifts with $s$, but bound (4) still holds.

## Crossings that break it

Now let uncoupled majority and minority levels meet, which can happen only outside the open gap. For weak coupling, with other levels well separated, the pair is governed by

$$
s\begin{pmatrix}a&b^*\\b&d_0\end{pmatrix},\qquad
a=\langle n|Z|n\rangle,\quad d_0=-\langle m|Z|m\rangle,\quad b=\langle m|F|n\rangle.
$$

The factor $s$ scales the eigenvalues and leaves the eigenvectors unchanged. The weights therefore do not vanish as $s\to0$ if $b\neq0$.

To find them, let $x$ be the majority energy minus the minority energy, including the spin-conserving shifts. After removal of the mean energy, the matrix has diagonal $\pm x/2$ and eigenvalues $\pm\tfrac12R$, with $R=\sqrt{x^2+4s^2|b|^2}$. The quantity $x/2$ multiplies the matrix $\mathrm{diag}(1,-1)$, whose expectation value in an eigenstate with minority weight $w$ is $(1-w)-w=1-2w$. By the Hellmann-Feynman theorem this equals the derivative of the eigenvalue $\pm\tfrac12R$ with respect to $x/2$, so $1-2w=\pm x/R$. The smaller of the two minority weights is thus

$$
w_<=\frac12\left(1-\frac{|x|}{\sqrt{x^2+4s^2|b|^2}}\right). \tag{5}
$$

For $|x|\gg2s|b|$, expansion of the square root gives $w_<\simeq s^2|b|^2/x^2$, a single term of (1). At $x=0$ the weight is one half. At the uncoupled crossing, $x=s(a-d_0)$, and $s$ cancels.

The last case need not mean strong mixing. At one crossing at 0.366 eV, $|a-d_0|=0.0233$ eV and $|b|=0.0053$ eV, and (5) gives $w_<=0.045$. At another, at 0.516 eV, the values are 0.0354 and 0.0263 eV, and $w_<=0.22$. Full diagonalization of the second gives 0.2205 at both $s=10^{-5}$ and $10^{-4}$. Moving to the nearby wavevector where the shifted levels meet gives 0.5000 at both strengths.

Averaging over a region crossed by such levels changes the power law again. If $x$ varies linearly through zero and $b$ is constant, then

$$
\int_{-\infty}^{\infty}w_<\,dx=\left[x-\sqrt{x^2+4s^2|b|^2}\right]_0^\infty=2s|b|.
$$

The mixed region has a width proportional to $s$ and a weight of order one. In this two-level limit, the spin mixing summed over the crossing is linear in the coupling.

## Beside a real half-metal

The parameters imitate the half-Heusler compound NiMnSb: a minority gap of roughly half an eV, a large exchange splitting on Mn, and 3$d$ spin-orbit constants of some tens of meV. The hopping is on the large side for 3$d$ orbitals; it was chosen to carry majority bands through the gap without Sb orbitals. The filling does not match the compound. The model at zero energy holds about twelve $d$ electrons, seven up and five down, with a moment near $2\,\mu_B$, whereas NiMnSb has fourteen $d$ electrons and $4\,\mu_B$. Filled with fourteen electrons, the model has its Fermi level near 0.37 eV, above the minority gap, and is no longer a half-metal. Density-functional calculations of the bulk compound give, as a rough figure, a minority fraction below one percent, so the model's 1.8% is high and is not a prediction for the material.

The missing Sb $p$ shell could matter as much as the $d$ shells. For $l=1$ the average of $\|L_+p\|^2$ is $4/3$, so a $p$ share $c$ with constant $\xi_p$ adds about $c\,\xi_p^2/(3D^2)$, if interference with the $d$ amplitudes is ignored. The rough inputs $c=0.2$ and $\xi_p=0.4$ eV give 2.7%, more than the model's own result. This estimate borrows $D$ from the $d$ model. The density-functional figure above already includes the Sb shell, so the estimate is too large for the real compound. An exchange splitting of 0.15 eV on Ni gives 1.40% at the new midgap, 0.0375 eV, with a Gaussian width of 0.02 eV. Without that splitting the same energy and width give 1.33%, so the splitting itself changes little; the drop from 1.8% comes from the higher energy.

Temperature matters too. If electron spins follow local moments with reduced magnetization $\mu$, the minority fraction along the average axis is $(1-\mu)/2$. A mean-field magnet with spin 2 (the moment of the compound, not of the model) and a rough Curie temperature of 700 K has $\mu=0.937$ at 300 K, giving 3.2%. Added as independent small fractions, the $d$-shell, $p$-shell and thermal terms total about 7.7% and would lower $P$ from 96% to about 85%. Since the first two terms are too high for NiMnSb, this sum is not an estimate for that compound. Thermal occupation is a smaller matter: the probability of a hole in the nearest mainly minority states, 0.15 to 0.18 eV away, is between $10^{-3}$ and $3\times10^{-3}$. Atomic disorder, surfaces and electron correlation can put minority states in the gap by other routes, which this model does not size.

For a fixed band structure and weak coupling, reducing all spin-orbit constants by a common factor, as lighter atoms would roughly do, reduces $f$ well inside the gap by approximately the square of that factor. A wide gap with the Fermi level far from both edges tightens bound (4), but the actual weight also depends on the matrix elements. The numerical output below lists most of the values used here.

## Computed values

```
Ni level, both spins: -0.25 eV; Mn minority level: 0.25 eV
Mn exchange splitting: 3.0 eV
hopping sigma, pi: -1.00, 0.50 eV (delta = 0)
spin-orbit constants Ni, Mn: 0.090, 0.045 eV
k points in mesh: 1728; Gaussian width at midgap: 0.03 eV
minority edges on mesh, no coupling: -0.2500, 0.2500 eV
minority-block edges with conserving coupling: -0.1841, 0.2191 eV
upper majority bands span: -0.250 to 0.644 eV
-- one isolated majority state --
k times a: 5.5344, 6.4141, 1.0524
energy without coupling: 0.0868 eV
nearest other majority level: 0.2703 eV away
partner at -0.4828 eV: |F| = 0.02830 eV, denominator 0.5696 eV, weight 0.002468
partner at -1.5567 eV: |F| = 0.04936 eV, denominator 1.6434 eV, weight 0.000902
partner at 0.4828 eV: |F| = 0.01075 eV, denominator -0.3960 eV, weight 0.000737
weight from minority valence bands: 0.004831
weight from minority conduction bands: 0.001760
second-order weight at s = 1: 0.006591
full weight at s = 0.25: 0.000400; divided by s^2: 0.006402
full weight at s = 0.50: 0.001543; divided by s^2: 0.006171
full weight at s = 1.00: 0.005629; divided by s^2: 0.005629
power of s for this state, s = 0.005 to 0.01: 1.9993
-- all states near midgap --
second-order minority fraction at s = 1: 1.9228 %
full fraction at s = 0.1: 0.01892 %; divided by s^2: 1.8920 %
full fraction at s = 0.2: 0.07469 %; divided by s^2: 1.8673 %
full fraction at s = 0.5: 0.45652 %; divided by s^2: 1.8261 %
full fraction at s = 1.0: 1.84195 %; divided by s^2: 1.8420 %
power of s, s = 0.1 to 0.2: 1.9811
spin polarization at s = 1: 96.316 %
full fraction at -0.08 eV (width 0.015 eV): 3.1503 %
full fraction at +0.08 eV (width 0.015 eV): 1.1930 %
fraction with spin-conserving coupling only: 1.84e-09 %
flip-only fraction at s = 0.1, divided by s^2: 1.9246 %
norm of spin-flip coupling: 0.1102 eV
largest ratio of w/(1-w) to its bound: 0.2688
-- degeneracies --
zone-centre majority triplet: 0.0338 eV
triplet w/s^2, second order: 0.00601, 0.00445, 0.00645
triplet w/s^2, full at s = 0.01: 0.00601, 0.00447, 0.00645
62 isolated crossings: smaller weight 0.0013 to 0.4934
near-axis crossing at 0.3664 eV: flip element 0.00534 eV, diagonal difference 0.02334 eV
near-axis weights from 2x2 problem: 0.0453, 0.9547
strong-flip crossing at 0.5163 eV: flip element 0.02625 eV, diagonal difference 0.03539 eV
strong-flip weights from 2x2 problem: 0.2205, 0.7795
strong-flip, full at s = 1e-05: 0.2205, 0.7795; at shifted crossing: 0.5000, 0.5000
strong-flip, full at s = 1e-04: 0.2205, 0.7795; at shifted crossing: 0.5000, 0.5000
-- neglected effects, rough estimates --
effective energy denominator: 0.6287 eV
Sb p share 0.2, constant 0.4 eV: added fraction 2.698 %
Ni exchange 0.15 eV: fraction at new midgap 1.401 %
T = 300 K, Curie temperature 700 K, spin 2: kT = 0.02585 eV
mean-field magnetization: 0.9367; tilt fraction 3.164 %
nearest edge 0.1841 eV away: thermal occupation 8.06e-04
```
